# Space-Charge-Limited Current with Exponentially Distributed Traps: verification in Python

```python
"""
Space-charge-limited hole current with exponentially distributed traps.

Result under test, with l = T_t/T > 1:
  J = q mu N_v ((2l+1)/(l+1))^(l+1) (l eps/((l+1) q N_eff))^l V^(l+1)/L^(2l+1)
  N_eff = N_t (pi/l)/sin(pi/l)
J current density, V voltage, L thickness, mu mobility, eps permittivity,
N_v effective density of valence-band states, N_t total trap density,
T lattice temperature, T_t characteristic temperature of the trap tail.
The holes enter at x = 0. F is the field, p the free and p_t the trapped
hole density. All internal quantities are in SI units.
The material parameters are rough values in the regime of a NiO film.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, root
from scipy.special import expit

q, k_B, hbar, m_e = const.e, const.k, const.hbar, const.m_e

# Rough model inputs
T, T_t = 300.0, 600.0
thickness, voltage = 1000e-9, 20.0
eps_static, eps_optical = 12.0, 5.0
mu = 0.1e-4
N_v, N_t = 1e26, 1e25
p_contact = 1e24
breakdown_field = 1e8          # rough, V/m
heat_conductivity = 5.0        # rough, W/(m K)
attempt_rate = 1e13            # rough, 1/s
T_use = 378.0
eps = eps_static * const.epsilon_0
VT = k_B * T / q


def effective_traps(l):
    return N_t * (math.pi / l) / math.sin(math.pi / l)


def law(V, L, l):
    charge_factor = l * eps / ((l + 1) * q * effective_traps(l))
    shape = ((2 * l + 1) / (l + 1)) ** (l + 1)
    return q * mu * N_v * shape * charge_factor**l * V**(l + 1) / L**(2*l + 1)


# ---- Trap filling by quadrature over the true energy range ----
def filling_table(l):
    """Spline of ln(p_t/N_t) against h = ln(N_v/p)."""
    a = 1.0 / l
    h = np.linspace(-20.0, 60.0, 401)
    u = np.linspace(0.0, 200.0, 8001)      # trap energy / kT
    integrand = a * np.exp(-a * u) * expit(u[None, :] - h[:, None])
    return CubicSpline(h, np.log(simpson(integrand, x=u, axis=1)))


# ---- Drift and Gauss equations solved with that filling ----
nodes, weights = np.polynomial.legendre.leggauss(80)
s_nodes = 0.5 * (nodes + 1)
t_nodes, t_weights = s_nodes**2, s_nodes * weights


def reach(J, F_end, filling, free):
    """Distance and voltage over which the field grows from 0 to F_end."""
    F = F_end * t_nodes
    p = J / (q * mu * F)
    density = N_t * np.exp(filling(np.log(N_v / p))) + free * p
    dx = eps * F_end * t_weights / (q * density)
    return dx.sum(), (F * dx).sum()


def drift_solution(V, L, filling, free=0.0):
    """Current density and field at the exit contact."""
    def current(F_end):
        def miss(h):
            J = q * mu * N_v * math.exp(-h) * F_end
            return math.log(reach(J, F_end, filling, free)[0] / L)
        h = brentq(miss, 0.0, 40.0, xtol=1e-11)
        return q * mu * N_v * math.exp(-h) * F_end

    def voltage_miss(F_end):
        return reach(current(F_end), F_end, filling, free)[1] / V - 1
    F_end = brentq(voltage_miss, V / L, 3 * V / L, rtol=1e-11)
    return current(F_end), F_end


tables = {ratio: filling_table(ratio) for ratio in (2.0, 3.3, 2.0 / 3.0)}

# Trap-filling formula against quadrature
filling_error = 0.0
for ratio in (2.0, 3.3):
    for h in (18.0, 25.0):
        numeric = N_t * math.exp(float(tables[ratio](h)))
        formula = effective_traps(ratio) * math.exp(-h / ratio)
        filling_error = max(filling_error, abs(numeric / formula - 1))
assert filling_error < 2e-3

# Law, exponents, peak field and profile against the numerical solution
measured = {}
for ratio in (2.0, 3.3):
    table = tables[ratio]
    J0, F0 = drift_solution(voltage, thickness, table)
    J_v, _ = drift_solution(1.2 * voltage, thickness, table)
    J_l, _ = drift_solution(voltage, 1.2 * thickness, table)
    J_f, _ = drift_solution(1.2 * voltage, 1.2 * thickness, table)
    slope_v = math.log(J_v / J0) / math.log(1.2)
    slope_l = math.log(J_l / J0) / math.log(1.2)
    slope_f = math.log(J_f / J0) / math.log(1.2)
    measured[ratio] = (J0, F0, slope_v, slope_l, slope_f)
    assert abs(J0 / law(voltage, thickness, ratio) - 1) < 0.015
    assert abs(slope_v - (ratio + 1)) < 0.01
    assert abs(slope_l + (2 * ratio + 1)) < 0.02
    assert abs(slope_f + ratio) < 0.02
    peak = (2 * ratio + 1) / (ratio + 1) * voltage / thickness
    assert abs(F0 / peak - 1) < 0.005
    F_half = peak * 0.5 ** (ratio / (ratio + 1))
    x_half = reach(J0, F_half, table, 0.0)[0]
    assert abs(x_half / (0.5 * thickness) - 1) < 0.015

# Trap tail steeper than the thermal one: exponents 2 and 3 return
steep = tables[2.0 / 3.0]
J_a, _ = drift_solution(10.0, 10e-6, steep)
J_b, _ = drift_solution(12.0, 10e-6, steep)
J_c, _ = drift_solution(10.0, 12e-6, steep)
steep_v = math.log(J_b / J_a) / math.log(1.2)
steep_l = math.log(J_c / J_a) / math.log(1.2)
assert abs(steep_v - 2) < 0.03 and abs(steep_l + 3) < 0.05


# ---- Diffusion and free charge, equal ohmic contacts on both sides ----
l = T_t / T
N_eff = effective_traps(l)


def current_with_diffusion(V, L):
    """Integrate from the exit contact back to the injecting contact."""
    J_start = law(V, L, l)
    F_start = (2 * l + 1) / (l + 1) * V / L
    trapped_contact = N_eff * (p_contact / N_v) ** (1 / l)
    layer = 2 * q * VT * (p_contact + l * trapped_contact) / eps
    log_contact = math.log(p_contact / N_v)
    gauss = q * L**2 / (eps * V)

    def at_contact(s, y):
        return y[0] - log_contact
    at_contact.terminal = True
    at_contact.direction = 1

    def miss(z):
        j = J_start * math.exp(z[0]) * L / (q * mu * N_v * V)
        F_exit = math.sqrt((F_start * math.exp(z[1]))**2 + layer)

        def slope(s, y):
            # y = ln(p/N_v), field in V/L, accumulated voltage in V
            g = min(max(y[0], -300.0), 50.0)
            density = N_v * math.exp(g) + N_eff * math.exp(g / l)
            return [-(V / VT) * (y[1] - j * math.exp(-g)),
                    -gauss * density, y[1]]
        run = solve_ivp(slope, (0.0, 3.0),
                        [log_contact - 1e-9, F_exit * L / V, 0.0],
                        method="LSODA", events=at_contact,
                        rtol=1e-7, atol=1e-8)
        return [run.t[-1] - 1, run.y[2, -1] - 1]

    answer = root(miss, [0.0, 0.0], method="hybr", tol=1e-7,
                  options={"eps": 1e-6})
    assert np.max(np.abs(answer.fun)) < 1e-4
    return J_start * math.exp(answer.x[0])


J_law = law(voltage, thickness, l)
J_diff = current_with_diffusion(voltage, thickness)
step = 1.05
diff_v = math.log(current_with_diffusion(voltage * step, thickness)
                  / current_with_diffusion(voltage / step, thickness))
diff_l = math.log(current_with_diffusion(voltage, thickness * step)
                  / current_with_diffusion(voltage, thickness / step))
diff_v /= 2 * math.log(step)
diff_l /= 2 * math.log(step)
V_thick, L_thick = 100 * voltage, 100 * thickness
thick_ratio = current_with_diffusion(V_thick, L_thick) / law(V_thick, L_thick, l)
assert abs(thick_ratio - 1) < 0.1
assert abs(thick_ratio - 1) < abs(J_diff / J_law - 1)

# ---- Numbers of the example and sizes of neglected effects ----
J_num, F_num, slope_v, slope_l, slope_f = measured[2.0]
F_mean = voltage / thickness
F_peak = (2 * l + 1) / (l + 1) * F_mean
p_exit = J_law / (q * mu * F_peak)
pt_exit = N_eff * (p_exit / N_v) ** (1 / l)
level = VT * math.log(N_v / p_exit)
J_free, _ = drift_solution(voltage, thickness, tables[2.0], free=1.0)
p_ohmic = J_law * thickness / (q * mu * voltage)
lowering = math.sqrt(q * F_mean / (math.pi * eps_optical * const.epsilon_0))
tunnel_exponent = (4 * math.sqrt(2 * m_e) * (q * level)**1.5
                   / (3 * hbar * q * F_peak))
spacing = N_t ** (-1 / 3)
decay = math.sqrt(2 * m_e * q * level) / hbar
mu_hop = spacing**2 * attempt_rate * math.exp(-2 * decay * spacing) / VT
V_fill = q * N_t * thickness**2 / (2 * eps)
heating = J_law * voltage * thickness / heat_conductivity
J_use = law(voltage, thickness, T_t / T_use)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (rough, NiO regime)")
show("lattice temperature", T, "K")
show("trap temperature", T_t, "K")
show("thickness", thickness * 1e9, "nm")
show("voltage", voltage, "V")
show("relative permittivity", eps_static)
show("optical permittivity", eps_optical)
show("mobility", mu * 1e4, "cm2/Vs")
show("band density N_v", N_v * 1e-6, "cm^-3")
show("trap density N_t", N_t * 1e-6, "cm^-3")
show("contact hole density", p_contact * 1e-6, "cm^-3")
print("LAW")
show("l = T_t/T", l)
show("N_eff/N_t", N_eff / N_t)
show("step-filling current / law", (N_eff / N_t)**l)
show("current density, law", J_law * 1e-4, "A/cm2")
show("current density, drift numerics", J_num * 1e-4, "A/cm2")
show("mean field", F_mean * 1e-8, "MV/cm")
show("peak field, law", F_peak * 1e-8, "MV/cm")
show("peak field, drift numerics", F_num * 1e-8, "MV/cm")
show("free holes at exit", p_exit * 1e-6, "cm^-3")
show("trapped holes at exit", pt_exit * 1e-6, "cm^-3")
show("quasi-Fermi height at exit", level, "eV")
print("EXPONENTS FROM DRIFT NUMERICS")
show("voltage, l=2", slope_v, form=".3f")
show("thickness at fixed V, l=2", slope_l, form=".3f")
show("thickness at fixed V/L, l=2", slope_f, form=".3f")
show("voltage, l=3.3", measured[3.3][2], form=".3f")
show("thickness at fixed V, l=3.3", measured[3.3][3], form=".3f")
show("voltage, T_t/T=2/3", steep_v, form=".3f")
show("thickness at fixed V, T_t/T=2/3", steep_l, form=".3f")
print("NEGLECTED EFFECTS")
show("current with diffusion+free charge / law", J_diff / J_law, form=".3f")
show("local voltage exponent with them", diff_v, form=".3f")
show("local thickness exponent with them", diff_l, form=".3f")
show("same current ratio, 100x V and 100x L", thick_ratio, form=".3f")
show("current with free charge only / without", J_free / J_num)
show("background holes for equal ohmic current", p_ohmic * 1e-6, "cm^-3")
show("Poole-Frenkel lowering, charged traps", lowering, "eV", ".3f")
show("its Boltzmann factor", math.exp(lowering / VT), form=".3g")
show("trap-to-band tunnelling exponent", tunnel_exponent, form=".3g")
show("thermal release exponent", level / VT, form=".3g")
show("trap-limited mobility", mu * p_exit / pt_exit * 1e4, "cm2/Vs", ".3g")
show("mobility estimate, direct hops at exit quasi-Fermi level", mu_hop * 1e4, "cm2/Vs", ".2g")
show("trap-filled-limit voltage", V_fill, "V", ".3g")
show("peak field from law / rough breakdown field", F_peak / breakdown_field, form=".2g")
show("self-heating across film", heating, "K", ".2g")
show("use temperature", T_use, "K")
show("current from law at use temperature / at 300 K", J_use / J_law, form=".3g")
print("no test failed")
```

Running it gives:

```
INPUTS (rough, NiO regime)
lattice temperature: 300 K
trap temperature: 600 K
thickness: 1000 nm
voltage: 20 V
relative permittivity: 12
optical permittivity: 5
mobility: 0.1 cm2/Vs
band density N_v: 1e+20 cm^-3
trap density N_t: 1e+19 cm^-3
contact hole density: 1e+18 cm^-3
LAW
l = T_t/T: 2
N_eff/N_t: 1.571
step-filling current / law: 2.467
current density, law: 0.4701 A/cm2
current density, drift numerics: 0.4711 A/cm2
mean field: 0.2 MV/cm
peak field, law: 0.3333 MV/cm
peak field, drift numerics: 0.3334 MV/cm
free holes at exit: 8.802e+13 cm^-3
trapped holes at exit: 1.474e+16 cm^-3
quasi-Fermi height at exit: 0.3605 eV
EXPONENTS FROM DRIFT NUMERICS
voltage, l=2: 3.002
thickness at fixed V, l=2: -5.004
thickness at fixed V/L, l=2: -2.002
voltage, l=3.3: 4.300
thickness at fixed V, l=3.3: -7.600
voltage, T_t/T=2/3: 2.002
thickness at fixed V, T_t/T=2/3: -3.003
NEGLECTED EFFECTS
current with diffusion+free charge / law: 1.240
local voltage exponent with them: 2.805
local thickness exponent with them: -4.904
same current ratio, 100x V and 100x L: 1.017
current with free charge only / without: 0.9782
background holes for equal ohmic current: 1.467e+14 cm^-3
Poole-Frenkel lowering, charged traps: 0.152 eV
its Boltzmann factor: 355
trap-to-band tunnelling exponent: 44.3
thermal release exponent: 13.9
trap-limited mobility: 0.000597 cm2/Vs
mobility estimate, direct hops at exit quasi-Fermi level: 3.3e-11 cm2/Vs
trap-filled-limit voltage: 7.54e+03 V
peak field from law / rough breakdown field: 0.33
self-heating across film: 0.019 K
use temperature: 378 K
current from law at use temperature / at 300 K: 8.66
no test failed
```
